# Near-field heat exchange between two small particles: the inverse-sixth-power law

## 1. Definitions and conventions

Two small isotropic, non-magnetic particles sit in vacuum with their centres a distance $d$ apart; $\mathbf n$ is the unit vector from one to the other. Particle $j$ is kept in internal equilibrium at temperature $T_j$. We seek $P$, the net steady power passing from particle 1 to particle 2.

The algebra uses atomic units: $\hbar=1$ and the potential of a unit charge is $1/r$. Boltzmann's constant $k$ is kept. Time dependence is $e^{-i\omega t}$, and the polarizability is defined by $\mathbf p(\omega)=\alpha(\omega)\mathbf E(\omega)$, so $\alpha$ is a volume. We write $\alpha=\alpha'+i\alpha''$. Since a real field induces a real dipole, $\alpha'$ is even in $\omega$ and $\alpha''$ is odd.

A field $E_0\cos\omega t$ does work on the induced dipole at the mean rate
$$W=\tfrac12\,\omega\,\alpha''(\omega)E_0^2 ,\tag{1}$$
so $\alpha''\ge0$ for $\omega>0$ in a particle that absorbs. With the Bose occupation $n(\omega,T)=1/(e^{\omega/kT}-1)$, the result to be derived is
$$P=\frac{12}{\pi d^6}\int_0^\infty\omega\,\alpha_1''\alpha_2''\,[n(\omega,T_1)-n(\omega,T_2)]\,d\omega .\tag{2}$$

It counts electric dipoles only; the magnetic dipoles that eddy currents produce in a metal particle are left out. Within this limit it is a leading-order law, subject to three conditions at the frequencies that carry the heat:

- the radii are much smaller than $d$, so that dipoles suffice;
- $\omega d/c\ll1$, so that the field is the static dipole field;
- $4|\alpha_1\alpha_2|/d^6\ll1$, so that repeated scattering is weak.

The power then varies as $d^{-6}$ when the temperatures and the particles are held fixed.

## 2. The near field of a dipole

A dipole $\mathbf p$ has the potential $\mathbf p\cdot\mathbf r/r^3$. Its negative gradient is
$$E_i=-\frac{p_i}{r^3}+\frac{3(\mathbf p\cdot\mathbf r)r_i}{r^5}.$$
At $\mathbf r=d\,\mathbf n$ this reads $E_i=\sum_jT_{ij}p_j$ with $T_{ij}=(3n_in_j-\delta_{ij})/d^3$. Along $\mathbf n$ the eigenvalue of $T$ is $2/d^3$; in the two perpendicular directions it is $-1/d^3$. Hence
$$\sum_{ij}T_{ij}^2=\frac{4+1+1}{d^6}=\frac6{d^6}.\tag{3}$$
The field falls as $d^{-3}$ and absorption is quadratic in the field. This is the origin of the sixth power.

## 3. How strongly a warm dipole fluctuates

Take one Cartesian component $p$ of the dipole of an isolated particle with levels $E_a$, populations $\rho_a\propto e^{-E_a/kT}$ and $\omega_{ba}=E_b-E_a$. Define
$$g(\omega)=\sum_{ab}\rho_a|p_{ab}|^2\delta(\omega-\omega_{ba}).$$

**Absorption.** The perturbation $-pE_0\cos\omega t$ has amplitude $pE_0/2$ at each of the frequencies $\pm\omega$. The golden rule gives the rate $2\pi|p_{ab}|^2(E_0/2)^2[\delta(\omega_{ba}-\omega)+\delta(\omega_{ba}+\omega)]$ for $a\to b$. Multiplying by $\rho_a\omega_{ba}$ and summing gives
$$W=\frac{\pi}{2}E_0^2\,\omega\sum_{ab}\rho_a|p_{ab}|^2[\delta(\omega_{ba}-\omega)-\delta(\omega_{ba}+\omega)].$$
In the second term exchange the labels $a$ and $b$. It then contains $\rho_b\,\delta(\omega_{ba}-\omega)$, where $\rho_b=\rho_ae^{-\omega/kT}$. Comparison with (1) yields
$$\alpha''(\omega)=\pi(1-e^{-\omega/kT})\,g(\omega).$$

**Fluctuation.** Let $S(\omega)$ be the Fourier transform of the symmetrized correlation $\tfrac12\langle p(t)p(0)+p(0)p(t)\rangle$. The first product equals $\sum\rho_a|p_{ab}|^2e^{-i\omega_{ba}t}$, with transform $2\pi g(\omega)$. The second has the opposite phase; the same exchange of labels gives $2\pi e^{-\omega/kT}g(\omega)$. Therefore
$$S(\omega)=\pi(1+e^{-\omega/kT})g(\omega)=\alpha''(\omega)\coth\frac{\omega}{2kT}.\tag{4}$$
This is the fluctuation–dissipation theorem. Isotropy makes the three components equal and uncorrelated.

## 4. The power between two coupled dipoles

Assume that each particle responds linearly. Its dipole is then a spontaneous part $f_j$, with spectrum (4), plus the part induced by the other particle. The spontaneous parts are independent because the particles have separate internal baths. Along a principal axis of $T$ with eigenvalue $t$,
$$p_1=f_1+\alpha_1t\,p_2,\qquad p_2=f_2+\alpha_2t\,p_1 .$$
Substituting each equation into the other gives, with $D=1-\alpha_1\alpha_2t^2$,
$$p_1=\frac{f_1+\alpha_1t f_2}{D},\qquad p_2=\frac{f_2+\alpha_2t f_1}{D}.$$

The power delivered to particle 2 along this axis is $\langle t\,p_1\dot p_2\rangle$. If two quantities have amplitudes $a(\omega)f$ and $b(\omega)f$, where $f$ has spectrum $S$, the mean of their product is $\int a^*b\,S\,d\omega/2\pi$. A time derivative brings the factor $-i\omega$.

- From $f_1$: $a=t/D$ and $b=-i\omega\alpha_2t/D$. Thus $a^*b=t^2(\omega\alpha_2''-i\omega\alpha_2')/|D|^2$.
- From $f_2$: $a=\alpha_1t^2/D$ and $b=-i\omega/D$. Thus $a^*b=t^2(-\omega\alpha_1''-i\omega\alpha_1')/|D|^2$.

The imaginary terms are odd in $\omega$ and integrate to zero, since $S$ and $|D|^2$ are even. The second contribution is negative: it is minus the work that the fluctuations of particle 2 do on particle 1. Inserting (4), with $\coth_j=\coth(\omega/2kT_j)$, we get
$$P_t=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\frac{\omega t^2\alpha_1''\alpha_2''}{|D|^2}\,(\coth_1-\coth_2).$$
The integrand is even, so the integral is twice that over $\omega>0$. Also
$$\coth\frac{\omega}{2kT}=\frac{e^{\omega/kT}+1}{e^{\omega/kT}-1}=1+2n(\omega,T).$$
The ones, which represent zero-point motion, cancel in the difference. Summing over the three axes,
$$P=\frac2\pi\sum_t\int_0^\infty\frac{\omega t^2\alpha_1''\alpha_2''}{|1-\alpha_1\alpha_2t^2|^2}\,[n(\omega,T_1)-n(\omega,T_2)]\,d\omega .\tag{5}$$
For weak scattering the denominator is 1 and $\sum_tt^2=6/d^6$ by (3), which gives (2). The power vanishes at equal temperatures and flows from hot to cold, because $n$ rises with $T$.

Equation (5) was tested against the quantum dynamics of a closed system. Two one-component dipoles of unit strength, with resonance frequencies 1.0 and 1.1, damping 0.2 and coupling $t=0.05$, were each attached to 400 bath oscillators with frequencies up to 10. The polarizabilities used in (5) include the small frequency shift that this cutoff causes. With $kT_1=0.5$ and $kT_2=0.1$, evolution from the Hamiltonian gave a current of $6.394\times10^{-4}$, and (5) gave the same value. The weak-coupling formula gave $6.676\times10^{-4}$, which is 4.4% above the dynamical value: here repeated scattering matters. With both temperatures at $kT=0.5$ the current was zero to numerical accuracy.

## 5. When the distance is not small: retardation

With $q=\omega/c$, the full dipole field replaces $T_{ij}$ by $G_{ij}=(q^2\delta_{ij}+\partial_i\partial_j)h$, where $h=e^{iqr}/r$. For a function of $r$ alone, the second derivative along $\mathbf n$ is $h''$ and that across it is $h'/r$. Since $h'=(iq-1/r)h$,
$$h''=\Big[\big(iq-\tfrac1r\big)^2+\tfrac1{r^2}\Big]h=\Big(-q^2-\frac{2iq}{r}+\frac2{r^2}\Big)h .$$
At $r=d$, with $x=qd$, the eigenvalues of $G$ are
$$\frac{2(1-ix)}{d^3}e^{ix}\quad\text{and, twice,}\quad-\frac{1-ix-x^2}{d^3}e^{ix}.$$
Their squared magnitudes add to
$$\frac{4(1+x^2)+2[(1-x^2)^2+x^2]}{d^6}=\frac{6+2x^2+2x^4}{d^6}.\tag{6}$$
This replaces $6/d^6$ in the absorption by one particle of the field of the other. For $x\ll1$ the relative correction is $x^2/3$. For $x\gg1$ the last term dominates and leaves $2q^4/d^2$, the inverse-square law of radiation.

## 6. A sphere with one polar vibration

Place a sphere of radius $R$ and permittivity $\varepsilon$ in a uniform field $E$ along $z$. Outside, the potential is $-Er\cos\theta+\alpha E\cos\theta/r^2$; inside, it is $-aEr\cos\theta$. At $r=R$, continuity of the potential and of the normal displacement requires
$$a=1-\frac{\alpha}{R^3},\qquad \varepsilon a=1+\frac{2\alpha}{R^3}.$$
Eliminating $a$ gives
$$\alpha=R^3\,\frac{\varepsilon-1}{\varepsilon+2}.$$

For one polar mode take $\varepsilon=\varepsilon_\infty+S_0/L$, with $L=\omega_T^2-\omega^2-i\gamma\omega$. Then
$$\frac{\varepsilon-1}{\varepsilon+2}=\frac{(\varepsilon_\infty-1)L+S_0}{(\varepsilon_\infty+2)L+S_0}
=\frac{\varepsilon_\infty-1}{\varepsilon_\infty+2}+\frac{3S_0/(\varepsilon_\infty+2)}{(\varepsilon_\infty+2)L+S_0}.$$
The first term is real and absorbs nothing. The second gives
$$\alpha''=\mathrm{Im}\,\frac{f}{\omega_F^2-\omega^2-i\gamma\omega},\quad \omega_F^2=\omega_T^2+\frac{S_0}{\varepsilon_\infty+2},\quad f=\frac{3S_0R^3}{(\varepsilon_\infty+2)^2}.\tag{7}$$
The sphere therefore resonates above the bulk mode frequency $\omega_T$.

**The integral for equal spheres.** Let $u=\omega-\omega_F^2/\omega$. Then $(\omega_F^2-\omega^2)^2+\gamma^2\omega^2=\omega^2(u^2+\gamma^2)$, so
$$\int_0^\infty\alpha''^2d\omega=f^2\gamma^2J,\qquad J=\int_0^\infty\frac{d\omega}{\omega^2(u^2+\gamma^2)^2}.$$
The substitution $\omega\to\omega_F^2/\omega$ changes $u$ to $-u$ and shows that $\omega_F^2J=\int_0^\infty d\omega/(u^2+\gamma^2)^2$. Because $du=(1+\omega_F^2/\omega^2)d\omega$, adding the two forms gives
$$2\omega_F^2J=\int_{-\infty}^{\infty}\frac{du}{(u^2+\gamma^2)^2}=\frac{\pi}{2\gamma^3},\qquad
\int_0^\infty\alpha''^2d\omega=\frac{\pi f^2}{4\omega_F^2\gamma}.\tag{8}$$

**Narrow resonance.** If $\omega(n_1-n_2)$ hardly changes across the resonance, take it out of (2) at $\omega_F$ and use (8):
$$P\simeq\frac{3f^2[n(\omega_F,T_1)-n(\omega_F,T_2)]}{\omega_F\gamma\,d^6}.\tag{9}$$
Since $f\propto R^3$, the power scales as $(R/d)^6$ for a given material. A smaller $\gamma$ raises it, until repeated scattering intervenes.

**High temperature.** When $kT_1$ and $kT_2$ are much larger than all relevant frequencies, $\omega(n_1-n_2)\to k(T_1-T_2)$ and
$$P=\frac{3f^2k(T_1-T_2)}{\omega_F^2\gamma\,d^6}.$$
A classical Langevin calculation in three dimensions, with $f=\omega_F=1$, $\gamma=0.1$, $kT_1=2$, $kT_2=1$ and $d=20$, gave 0.999995 of this power. Between $d=20$ and $d=40$ its exponent was $-5.99999$.

**Low temperature.** When $kT\ll\omega_F$ the resonance is frozen out exponentially, and eventually the tail $\alpha''\simeq f\gamma\omega/\omega_F^4$ carries the heat. With $\int_0^\infty\omega^3n\,d\omega=\pi^4(kT)^4/15$, (2) becomes
$$P=\frac{4\pi^3f^2\gamma^2k^4}{5\,\omega_F^8d^6}\,(T_1^4-T_2^4).$$
This assumes that $\gamma$ stays constant down to low frequency. The tail takes over only at very low temperature: for the spheres of Section 7 with $T_2=T_1/2$, this law is within 10% of (2) only for $T_1$ near 20 K and below. In that range more damping increases the power, while the distance law is unchanged.

## 7. Worked example: two In2O3 spheres

In2O3 is cubic, so a scalar polarizability suits it. Its many infrared modes are replaced here by one effective mode with rough typical parameters: $\varepsilon_\infty=4$, static permittivity 9, $\hbar\omega_T=0.040$ eV and $\hbar\gamma=0.002$ eV. The radius is 5 nm, the centre distance 50 nm, and the temperatures are 400 K and 300 K.

In this section $S_0$, $f$, $\omega_F$ and $\gamma$ are expressed through energies. At zero frequency $\varepsilon-\varepsilon_\infty=S_0/\omega_T^2$, so
$$S_0=(9-4)(0.040)^2=0.0080\ \mathrm{eV^2}.$$
Equation (7) then gives
$$\hbar\omega_F=\sqrt{0.0016+0.0080/6}=0.0542\ \mathrm{eV},\qquad f=\frac{3(0.0080)(125)}{36}=0.0833\ \mathrm{eV^2\,nm^3}.$$
The occupations at resonance are 0.2623 and 0.1403, with difference 0.1220. Restoring $\hbar=6.582\times10^{-16}$ eV s in (9),
$$P\simeq\frac{3(0.0833)^2(0.1220)}{(6.582\times10^{-16})(0.0542)(0.002)(50)^6}\approx2.28\times10^6\ \mathrm{eV/s}.$$
The full integral (2) agrees to the digits shown. In watts this is $3.65\times10^{-13}$ W. The coefficient $Pd^6$ is $3.56\times10^{16}$ eV nm$^6$/s, or $3.56\times10^{22}$ eV Å$^6$/s. By (2), doubling the distance at fixed temperatures divides the power by 64.

## 8. How far the three conditions hold

**Repeated scattering.** At resonance the oscillator part of $|\alpha|$ is $f/(\omega_F\gamma)\approx770$ nm$^3$. The largest value of $|\alpha t|$ is about $2(770)/50^3=0.012$, whose square is $1.5\times10^{-4}$. Equation (5) lowers the power by $1.1\times10^{-4}$ of its value.

**Retardation.** The reduced wavelength $c/\omega_F$ is 3643 nm, and the correction from (6) is $6\times10^{-5}$ of the power. The sixth-power law must give way as $d$ approaches a few micrometres.

**Higher multipoles.** A potential $Ar^lY$ near a sphere, with $Y$ a normalized harmonic of order $l$, induces $-\alpha_lAY/r^{l+1}$. The Green surface integral of these two potentials gives the response weight $(2l+1)\alpha_lA^2/4\pi$, which reduces to $\alpha E^2$ for $l=1$. A unit dipole along $\mathbf n$ produces, up to sign, the quadrupolar potential $3r^2P_2/d^4$, of weight $9/d^8$; each transverse dipole produces $3xz/d^4$ or $3yz/d^4$, of weight $3/d^8$. The total is $15/d^8$, against $6/d^6$ for dipoles. Boundary matching gives $\alpha_{l=2}=2R^5(\varepsilon-1)/(2\varepsilon+3)$. Counting both directions, this dipole–quadrupole term adds a power of relative order $(R/d)^2$; here it is 3.7%, the largest of the three corrections. The next multipole terms are of order $(R/d)^4$ and bring the total to about 3.9%. Near contact many multipoles contribute and (2) fails.

## 9. The model beside a real material

The estimate depends strongly on how well the two spectra overlap. For two narrow resonances of equal width a distance $\Delta$ apart, the overlap of the two Lorentzians is itself a Lorentzian in $\Delta$ of half-width $\gamma$, so the power is multiplied by about $\gamma^2/(\gamma^2+\Delta^2)$. For a 2% upward shift of one resonance at fixed $f$ this factor is 0.77 by the formula and 0.75 by integration. Splitting the effective mode into equal halves at 0.035 and 0.045 eV, with total $S_0$ fixed, leaves 0.83 of the power. By (9), doubling the assumed width halves it. The static permittivity is equally uncertain: since $f\propto S_0$, taking 10.5 instead of 9 in (7) and (9) multiplies the power by 1.44.

In2O3 can be n-type without deliberate doping. A carrier density of $10^{18}$ cm$^{-3}$, with mass $0.2\,m_e$ and mobility 50 cm$^2$/Vs, would reduce the power to 0.44 of its value in a continuum model. Yet that density means 0.52 carriers per sphere on average, so the continuum model is doubtful and this number shows only that carriers can matter.

The estimate counts only the heat exchanged between the two spheres at the given temperatures; other channels add to the total heat loss of the hot one and can exceed it. For free-molecular nitrogen at 300 K with full energy exchange at the surface, gas cooling of the hot sphere equals the near-field exchange at 0.073 Torr; at 1 Torr it is about 14 times larger. Particles resting on a substrate also lose heat through their contacts, which is not estimated here. Radiation to surroundings at 300 K is small, $3\times10^{-4}$ of the exchange. The figure of $3.7\times10^{-13}$ W is thus a model estimate for isolated, carrier-free, well-matched spheres. The remaining values are in the numerical output below.

## Computed results

```
TESTS (dimensionless model units)
quantum current, Hamiltonian dynamics: 6.39425e-04
quantum current, formula with repeated scattering: 6.39425e-04
quantum current, weak-coupling formula: 6.67632e-04
dynamic current at equal temperatures: -5.5e-13
Langevin power / classical law: 0.999995
Langevin distance exponent: -5.999993
dipole-dipole weight by quadrature: 6.000000
dipole-quadrupole weight by quadrature: 15.000000
retarded weight, derivative / formula: 1.00000000
squared-spectrum integral / formula: 1.000000
EXAMPLE INPUTS (rough one-mode In2O3 model)
radius: 5.0 nm; centre distance: 50.0 nm
temperatures: 400 K and 300 K
permittivity, high-frequency and static: 4.0, 9.0
transverse mode energy: 0.040 eV; width: 0.002 eV
EXAMPLE RESULTS
mode strength S: 0.00800 eV^2
sphere resonance energy: 0.05416 eV
oscillator strength f: 0.08333 eV^2 nm^3
occupations at resonance: 0.2623 (hot), 0.1403 (cold)
net power, full integral: 2.2805e+06 eV/s = 3.6538e-13 W
net power, narrow-resonance formula: 2.2804e+06 eV/s
coefficient P d^6: 3.5633e+16 eV nm^6/s
the same coefficient: 3.5633e+22 eV angstrom^6/s
NEGLECTED EFFECTS
repeated scattering, relative change: -1.12e-04
retardation, relative change: 6.28e-05
reduced wavelength at resonance: 3643 nm
dipole-quadrupole term, relative size: 0.0370
resonance mismatch: 0.00108 eV (2 percent)
power ratio with mismatch: 0.754
mismatch formula: 0.773
split mode energies: 0.035 and 0.045 eV
power ratio with split mode: 0.828
carrier density: 1.0e+18 cm^-3; mass: 0.2 m_e
carrier mobility: 50 cm^2/Vs; width: 0.116 eV
mean carriers per sphere: 0.52
power ratio with continuum carriers: 0.437
net radiation to surroundings at 300 K: 6.474e+02 eV/s
radiation / near-field power: 2.84e-04
nitrogen pressure for equal gas cooling: 7.33e-02 Torr
```
